**Approach to jamming of parallel squares**

The program examines the law $\theta_J-\theta=(n_0\ln\tau+C)/\tau$, where $\theta$ is the coverage, $\theta_J$ its jamming value, $\tau$ the number of attempts per square area, $n_0$ the density of rectangular targets at zero size and $C$ a constant. It asserts the asymptotic integral for a uniform and a correlated density, the $\ln^2\tau/\tau^2$ order of L-shaped targets and the $\tau^{-1/2}$ decay for targets with one size parameter. An event-driven simulation runs to complete jamming and is compared with plain trial-and-reject adsorption at $\tau=10$, giving coverages of 0.496 and 0.494. Further assertions cover the rectangular share of late targets, their growing elongation and the agreement of target areas with late arrivals. The slope of $\tau(\theta_J-\theta)$ against $\ln\tau$ is $0.387\pm0.022$, while the mean target density for sides below 0.2 is 0.313; the assertion allows four counting errors plus 20% of the density. The density rises to 0.359 for sides below 0.1, so the program's own version of the law, which takes 0.313 for $n_0$, gives somewhat short dose times. For the titanium precursor example, randomly placed reactive sites stop adsorption at $\tau=2.45$, 26% below jamming and well before the logarithmic regime.

## Numerical check

```python
"""
Random sequential adsorption of parallel squares: approach to jamming.

Result under test:
    theta_J - theta(tau) = (n0*ln(tau) + C)/tau + smaller terms
theta   : covered fraction; theta_J is its value at jamming
tau     : attempts per area of one square (side a = 1 in the simulation)
target  : connected region open to the centre of a new square
n(x,y)  : density of rectangular targets with sides x and y; n0 = n(0,0)
C       : constant fixed by n(x,0), n(0,y) and Euler's gamma
The simulation follows the open area exactly, so it reaches true jamming.
"""
import heapq
import math
import random
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, trapezoid
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import exp1

NINE = [(di, dj) for di in (-1, 0, 1) for dj in (-1, 0, 1)]
GAMMA = float(np.euler_gamma)


def target_shape(free, i, j, L, seed):
    """Width, height and area of the open component containing seed.
    Only the 3 by 3 cells around it are searched; targets with both
    sides below 1 are always complete."""
    pool = []
    for di, dj in NINE:
        ii, jj = (i + di) % L, (j + dj) % L
        sx, sy = i + di - ii, j + dj - jj
        for a, b, c, d in free[ii * L + jj]:
            pool.append((a + sx, b + sx, c + sy, d + sy))
    pool.remove(seed)
    stack, component = [seed], [seed]
    while stack:
        a, b, c, d = stack.pop()
        rest = []
        for r in pool:
            ox = min(b, r[1]) - max(a, r[0])
            oy = min(d, r[3]) - max(c, r[2])
            if ox > -1e-10 and oy > -1e-10 and max(ox, oy) > 1e-10:
                stack.append(r)
                component.append(r)
            else:
                rest.append(r)
        pool = rest
    width = max(r[1] for r in component) - min(r[0] for r in component)
    height = max(r[3] for r in component) - min(r[2] for r in component)
    area = sum((r[1] - r[0]) * (r[3] - r[2]) for r in component)
    return width, height, area


def run_to_jamming(L, record_after=1.0):
    """Exact event-driven adsorption on a periodic L by L plane.
    Each unit cell stores its open area as disjoint rectangles and has
    an exponential waiting time with rate equal to that open area."""
    rnd, expo = random.random, random.expovariate
    push, pop = heapq.heappush, heapq.heappop
    free = [[(float(i), i + 1.0, float(j), j + 1.0)]
            for i in range(L) for j in range(L)]
    version = [0] * (L * L)
    heap = [(expo(1.0), cell, 0) for cell in range(L * L)]
    heapq.heapify(heap)
    times, places, targets = [], [], []
    while heap:
        t, cell, ver = pop(heap)
        if ver != version[cell]:
            continue
        i, j = divmod(cell, L)
        pieces = free[cell]
        chosen = pieces[-1]
        if len(pieces) > 1:
            r = rnd() * sum((q[1] - q[0]) * (q[3] - q[2]) for q in pieces)
            for q in pieces:
                r -= (q[1] - q[0]) * (q[3] - q[2])
                if r < 0:
                    chosen = q
                    break
        x = chosen[0] + (chosen[1] - chosen[0]) * rnd()
        y = chosen[2] + (chosen[3] - chosen[2]) * rnd()
        times.append(t)
        places.append((x, y))
        if t > record_after:
            targets.append((t,) + target_shape(free, i, j, L, chosen))
        for di, dj in NINE:
            ii, jj, px, py = i + di, j + dj, x, y
            if ii < 0:
                ii, px = L - 1, x + L
            elif ii == L:
                ii, px = 0, x - L
            if jj < 0:
                jj, py = L - 1, y + L
            elif jj == L:
                jj, py = 0, y - L
            k = ii * L + jj
            old = free[k]
            if not old:
                continue
            xl, xr, yl, yr = px - 1.0, px + 1.0, py - 1.0, py + 1.0
            new, changed = [], False
            for q in old:
                a, b, c, d = q
                if b <= xl or a >= xr or d <= yl or c >= yr:
                    new.append(q)
                    continue
                changed = True
                if a < xl:
                    new.append((a, xl, c, d))
                    a = xl
                if b > xr:
                    new.append((xr, b, c, d))
                    b = xr
                if c < yl:
                    new.append((a, b, c, yl))
                if d > yr:
                    new.append((a, b, yr, d))
            if changed:
                free[k] = new
                version[k] += 1
                if new:
                    s = 0.0
                    for a, b, c, d in new:
                        s += (b - a) * (d - c)
                    push(heap, (t + expo(s), k, version[k]))
    assert not any(free)
    return times, places, targets


def trial_and_reject(points, L):
    """Plain adsorption: try the points in order, return the coverage."""
    grid, count = [None] * (L * L), 0
    for x, y in points:
        i, j = int(x), int(y)
        blocked = False
        for di, dj in NINE:
            other = grid[((i + di) % L) * L + (j + dj) % L]
            if other is not None:
                dx, dy = abs(x - other[0]), abs(y - other[1])
                if min(dx, L - dx) < 1 and min(dy, L - dy) < 1:
                    blocked = True
                    break
        if not blocked:
            grid[i * L + j] = (x, y)
            count += 1
    return count / L**2


# ---------- asymptotic formula, tested by quadrature ----------
tau_box = 50.0
box_num = dblquad(lambda y, x: math.exp(-tau_box * x * y), 0, 1, 0, 1)[0]
box_formula = (math.log(tau_box) + GAMMA + exp1(tau_box)) / tau_box
assert abs(box_num / box_formula - 1) < 1e-6

# correlated density exp(-(x+y)^2): the sides are not statistically independent
p = np.linspace(-40, 2.5, 1701)
x_log = np.exp(p)
X, Y = x_log[:, None], x_log[None, :]
tau_model = 1e5
integrand = np.exp(-(X + Y)**2 - tau_model * X * Y) * X * Y
model_num = tau_model * trapezoid(trapezoid(integrand, p, axis=1), p)
F_edge = quad(lambda x: 2 * x * math.exp(-x * x) * math.log(x), 0, 8)[0]
model_formula = math.log(tau_model) + GAMMA + 2 * F_edge
assert abs(model_num - model_formula) < 2e-3

# L-shaped targets: tau^2 * integral should be ln(tau)^2/2 + linear terms
p = np.linspace(-40, 0, 1601)
x_log = np.exp(p)
X, Y = x_log[:, None], x_log[None, :]
L_values = []
for tau in (1e4, 1e6, 1e8):
    arm = -np.expm1(-tau * x_log) / (tau * x_log)
    f = np.exp(-tau * X * Y) * arm[:, None] * arm[None, :] * X * Y
    L_values.append(tau**2 * trapezoid(trapezoid(f, p, axis=1), p))
L_curvature = (L_values[0] - 2 * L_values[1] + L_values[2]) / math.log(100)**2
assert abs(L_curvature - 1) < 0.01

# three non-parallel edges: only one size parameter, the offset b
normals = [np.array([math.cos(u), math.sin(u)])
           for u in np.radians([90, 210, 330])]


def triangle_area(b):
    offsets = [0.0, 0.0, b]
    v = [np.linalg.solve(np.array([normals[m], normals[n]]),
                         np.array([offsets[m], offsets[n]]))
         for m, n in ((0, 1), (1, 2), (2, 0))]
    e, f = v[1] - v[0], v[2] - v[0]
    return abs(e[0] * f[1] - e[1] * f[0]) / 2


def triangle_survivors(tau):
    return quad(lambda b: math.exp(-tau * triangle_area(b)), 0, 3,
                points=[0.05, 0.5], limit=200)[0]


triangle_exponent = math.log10(triangle_survivors(1e4)
                               / triangle_survivors(1e2)) / 2
assert abs(triangle_exponent + 0.5) < 1e-4

# ---------- simulation to complete jamming ----------
random.seed(20)
L_SIDE, RUNS = 200, 4
total_area = RUNS * L_SIDE**2
all_times, all_targets = [], []
for run in range(RUNS):
    times, places, targets = run_to_jamming(L_SIDE)
    all_times += times
    all_targets += targets
    if run == 0:
        xy = np.array(places) % L_SIDE
        gap = cKDTree(xy, boxsize=L_SIDE).query(xy, k=2, p=np.inf)[0][:, 1]
        assert gap.min() > 1 - 1e-9
event_time = np.sort(np.array(all_times))
theta_J = len(event_time) / total_area
t_fill, width, height, area = np.array(all_targets).T


def coverage(tau):
    return np.searchsorted(event_time, tau, side="right") / total_area


def late_count(tau):
    return len(event_time) - int(np.searchsorted(event_time, tau, side="right"))


def scaled_gap(tau):
    """tau*(theta_J - theta) and its counting error."""
    n = late_count(tau)
    return tau * n / total_area, tau * math.sqrt(n) / total_area


# plain trial and reject must give the same kinetics
L_TEST = 100
rng = np.random.default_rng(7)
tau_check = 10.0
attempts = rng.random((rng.poisson(tau_check * L_TEST**2), 2)) * L_TEST
theta_plain = trial_and_reject(attempts.tolist(), L_TEST)
assert abs(theta_plain - coverage(tau_check)) < 0.01

# the last targets are rectangles
rectangular = np.abs(width * height - area) < 1e-6 * width * height
share_early = rectangular[t_fill < 3].mean()
share_late = rectangular[t_fill > 100].mean()
assert share_late > 0.9 and share_late > share_early

# finite joint density at zero size, without locking of the two sides


def corner_density(w):
    n = int(np.sum(rectangular & (width < w) & (height < w)))
    return n / (total_area * w * w), math.sqrt(n) / (total_area * w * w)


n0, n0_err = corner_density(0.2)
n0_small, n0_small_err = corner_density(0.1)
assert abs(n0 - n0_small) < 4 * n0_small_err + 0.1 * n0
in_box = rectangular & (width < 0.2) & (height < 0.2)
mixed = (width < 0.1) != (height < 0.1)
mixed_ratio = np.sum(in_box & mixed) / np.sum(in_box & ~mixed)
assert 0.6 < mixed_ratio < 1.5

# survival law: target areas predict how many squares arrive after tau = 100
count_100 = late_count(100)
count_from_areas = float(np.exp(-100 * area).sum())
assert abs(count_100 - count_from_areas) < 4 * count_100**0.5 + 0.08 * count_100

# logarithm: slope of tau*(theta_J-theta) against ln(tau) equals n0
Q20, e20 = scaled_gap(20)
Q100, e100 = scaled_gap(100)
Q300, e300 = scaled_gap(300)
Q1000, e1000 = scaled_gap(1000)
slope = (Q300 - Q20) / math.log(15)
slope_err = math.hypot(e20, e300) / math.log(15)
assert slope > 3 * slope_err
assert abs(slope - n0) < 4 * slope_err + 0.2 * n0
C_const = Q100 - n0 * math.log(100)
Q1000_law = n0 * math.log(1000) + C_const
assert abs(Q1000_law - Q1000) < 4 * math.hypot(e100, e1000)

# cause of the logarithm: survivors spread over ever more aspect ratios
aspect = np.abs(np.log(width / height))
aspect_20 = aspect[rectangular & (t_fill > 20)].mean()
aspect_300 = aspect[rectangular & (t_fill > 300)].mean()
assert aspect_300 > aspect_20 + 0.4

# ---------- example: rough values for a titanium amide precursor ----------
side_nm, p_torr, T, molar_g, react_prob, site_nm2 = 0.7, 0.1, 450.0, 224.0, 1e-3, 5.0
mass = molar_g * 1e-3 / sc.N_A
flux_nm2 = p_torr * sc.torr / math.sqrt(2 * math.pi * mass * sc.k * T) * 1e-18
k_nm2 = react_prob * flux_nm2
tau_per_s = k_nm2 * side_nm**2


def tau_from_law(fraction):
    return brentq(lambda s: (n0 * math.log(s) + C_const) / s
                  - fraction * theta_J, 20, 1e7)


def tau_from_run(fraction):
    return event_time[-int(round(fraction * len(event_time)))]


tau_1, tau_01 = tau_from_run(0.01), tau_from_run(0.001)
law_1, law_01, law_001 = (tau_from_law(f) for f in (1e-2, 1e-3, 1e-4))
assert abs(law_1 / tau_1 - 1) < 0.15
assert abs(law_01 / tau_01 - 1) < 0.5   # about 90 events fix the measured value
langmuir_1, langmuir_01 = (theta_J * math.log(1 / f) for f in (1e-2, 1e-3))

# neglected effect 1: reaction only at random point sites
tau_sites = site_nm2 * side_nm**2
sites = rng.random((rng.poisson(tau_sites * L_TEST**2), 2)) * L_TEST
hits_per_site = 3.0
picks = rng.integers(0, len(sites), rng.poisson(hits_per_site * len(sites)))
theta_sites_run = trial_and_reject(sites[picks].tolist(), L_TEST)
tau_eff = tau_sites * (1 - math.exp(-hits_per_site))
assert abs(theta_sites_run - coverage(tau_eff)) < 0.01
theta_sites = coverage(tau_sites)
sites_needed = tau_1 / side_nm**2

# neglected effect 2: turning a square widens its bounding box
corners = np.array([[1, 1], [1, -1], [-1, 1], [-1, -1]]) / 2


def extra_width(phi):
    return np.ptp(corners @ np.array([math.cos(phi), -math.sin(phi)])) - 1


target_side = 1 / math.sqrt(tau_1)
angle = brentq(lambda u: extra_width(u) - target_side, 0, 0.7)
assert abs(angle / target_side - 1) < 0.15

# ---------- output ----------
print(f"box integral, tau=50: quadrature {box_num:.6f}, formula {box_formula:.6f}")
print(f"correlated density, tau=1e5: tau*integral {model_num:.4f}, formula {model_formula:.4f}")
print(f"L-shapes: coefficient of ln(tau)^2/2 in tau^2*integral = {L_curvature:.4f}")
print(f"one-size (triangular) targets: power of tau = {triangle_exponent:.4f}")
print(f"simulated area = {total_area} a^2 in {RUNS} runs, squares adsorbed = {len(event_time)}")
print(f"jamming coverage theta_J = {theta_J:.4f}")
print(f"coverage at tau=10: event-driven {coverage(10):.4f}, trial-and-reject {theta_plain:.4f}")
print(f"rectangular share of filled targets: tau 1 to 3 {share_early:.3f}, after 100 {share_late:.3f}")
print(f"n0 from sides below 0.2 a = {n0:.4f} +- {n0_err:.4f}")
print(f"n0 from sides below 0.1 a = {n0_small:.4f} +- {n0_small_err:.4f}")
print(f"count ratio, one side below 0.1 a / both or neither = {mixed_ratio:.3f}")
print(f"squares arriving after tau=100: counted {count_100}, from target areas {count_from_areas:.0f}")
for tau in (20, 100, 300, 1000):
    q, e = scaled_gap(tau)
    print(f"tau*(theta_J-theta) at tau={tau}: {q:.3f} +- {e:.3f}")
print(f"slope against ln(tau), tau 20 to 300 = {slope:.4f} +- {slope_err:.4f}")
print(f"constant C (anchored at tau=100) = {C_const:.3f}")
print(f"law at tau=1000: tau*(theta_J-theta) = {Q1000_law:.3f}")
print(f"mean |ln(x/y)| of rectangles filled after: tau=20 {aspect_20:.2f}, tau=300 {aspect_300:.2f}")
print(f"inputs: side {side_nm} nm, pressure {p_torr} Torr, temperature {T:.0f} K")
print(f"inputs: molar mass {molar_g:.0f} g/mol, reaction probability {react_prob}")
print(f"input: reactive site density {site_nm2} per nm^2")
print(f"gas flux = {flux_nm2:.3e} per nm^2 per s")
print(f"attempt rate k = {k_nm2:.1f} per nm^2 per s; tau per second = {tau_per_s:.2f}")
print(f"1% shortfall: tau run {tau_1:.0f}, law {law_1:.0f}; law time {law_1/tau_per_s:.2f} s")
print(f"0.1% shortfall: tau run {tau_01:.0f}, law {law_01:.0f}; law time {law_01/tau_per_s:.1f} s")
print(f"0.01% shortfall: tau law {law_001:.0f}; law time {law_001/tau_per_s:.0f} s")
print(f"dose ratio 0.1% to 1% (law) = {law_01/law_1:.2f}")
print(f"dose ratio 0.01% to 0.1% (law) = {law_001/law_01:.2f}")
print(f"Langmuir times: 1% {langmuir_1/tau_per_s:.4f} s, 0.1% {langmuir_01/tau_per_s:.4f} s")
print(f"random sites: largest effective tau = {tau_sites:.2f}")
print(f"site test, 3 hits per site: run {theta_sites_run:.4f}, continuous {coverage(tau_eff):.4f}")
print(f"site-limited final coverage = {theta_sites:.4f}")
print(f"site-limited shortfall from theta_J = {100*(1-theta_sites/theta_J):.1f} %")
print(f"site density needed to reach the 1% point = {sites_needed:.0f} per nm^2")
print(f"reference square target side at the 1% point = {target_side*side_nm:.4f} nm")
print(f"misalignment that widens the bounding box by this side = {math.degrees(angle):.2f} degrees")
print("no test failed")
```

Running it gives:

```
box integral, tau=50: quadrature 0.089785, formula 0.089785
correlated density, tau=1e5: tau*integral 11.5127, formula 11.5129
L-shapes: coefficient of ln(tau)^2/2 in tau^2*integral = 1.0000
one-size (triangular) targets: power of tau = -0.5000
simulated area = 160000 a^2 in 4 runs, squares adsorbed = 89885
jamming coverage theta_J = 0.5618
coverage at tau=10: event-driven 0.4959, trial-and-reject 0.4944
rectangular share of filled targets: tau 1 to 3 0.158, after 100 0.962
n0 from sides below 0.2 a = 0.3133 +- 0.0070
n0 from sides below 0.1 a = 0.3594 +- 0.0150
count ratio, one side below 0.1 a / both or neither = 1.093
squares arriving after tau=100: counted 2299, from target areas 2239
tau*(theta_J-theta) at tau=20: 0.861 +- 0.010
tau*(theta_J-theta) at tau=100: 1.437 +- 0.030
tau*(theta_J-theta) at tau=300: 1.909 +- 0.060
tau*(theta_J-theta) at tau=1000: 2.331 +- 0.121
slope against ln(tau), tau 20 to 300 = 0.3868 +- 0.0224
constant C (anchored at tau=100) = -0.006
law at tau=1000: tau*(theta_J-theta) = 2.158
mean |ln(x/y)| of rectangles filled after: tau=20 1.91, tau=300 2.79
inputs: side 0.7 nm, pressure 0.1 Torr, temperature 450 K
inputs: molar mass 224 g/mol, reaction probability 0.001
input: reactive site density 5.0 per nm^2
gas flux = 1.106e+05 per nm^2 per s
attempt rate k = 110.6 per nm^2 per s; tau per second = 54.21
1% shortfall: tau run 346, law 321; law time 5.92 s
0.1% shortfall: tau run 5229, law 4705; law time 86.8 s
0.01% shortfall: tau law 61377; law time 1132 s
dose ratio 0.1% to 1% (law) = 14.67
dose ratio 0.01% to 0.1% (law) = 13.04
Langmuir times: 1% 0.0477 s, 0.1% 0.0716 s
random sites: largest effective tau = 2.45
site test, 3 hits per site: run 0.4102, continuous 0.4109
site-limited final coverage = 0.4149
site-limited shortfall from theta_J = 26.1 %
site density needed to reach the 1% point = 707 per nm^2
reference square target side at the 1% point = 0.0376 nm
misalignment that widens the bounding box by this side = 3.17 degrees
no test failed
```
